# When a gap-entrance facet stops growing while the floor fills, part 2

Film fills a gap between parallel lines while ions sputter it. Film particles and ions arrive vertically, sputtered atoms leave for good, and there are no overhangs. The surface height is $h(x,t)$, with the gap floor initially at zero and the line tops at $H$; the lip is the upper edge of a gap wall. Lengths are in nm and rates in nm/min. On horizontal film, $D$ is the gross deposition rate, $S$ the sputter rate, and $r=D/S$.

At tilt $\theta$ the steepness is $p=\tan\theta=|h_x|$. The relative yield $y$ rises from 1 on flat film to $y_{\max}$ at $\theta_m$, where $p=p_m$, then falls to zero at $90^\circ$. A planar facet stops where $y=r$; for $1<r<y_{\max}$ there are two stopping tilts, and facets between them recede. For the Yamamura yield,

$$y=u^{f}e^{-\Sigma(u-1)},\qquad u=\frac1{\cos\theta},\qquad f>\Sigma>0,\tag{2}$$

the maximum lies at $u_m=f/\Sigma$, with

$$y_{\max}=\left(\frac f\Sigma\right)^f e^{\Sigma-f}.\tag{3}$$

The stopping tilts follow from the two real branches of the Lambert function $W$:

$$u=-\frac f\Sigma\,W\!\left[-\frac\Sigma f\left(re^{-\Sigma}\right)^{1/f}\right].\tag{4}$$

At fixed $x$ the height obeys

$$h_t=v(h_x),\qquad v(h_x)=D-S\,y,\tag{5}$$

with $v_{\min}=D-Sy_{\max}\le v\le D$. Corners are defined by the limit $\varepsilon\to0^+$ of

$$h_t=v(h_x)+\varepsilon h_{xx}.\tag{7}$$

**Comparison lemma.** A barrier that is locally the smaller of smooth functions $b$ with $b_t\ge v(b_x)+\varepsilon b_{xx}$, and starts above $h$, stays above it. The reverse holds below.

For an initial profile $h_0$ of steepness at most $P$, in the limit $\varepsilon\to0$,

$$h_0(x)+v_{\min}t\le h(x,t)\le h_0(x)+Dt .\tag{9}$$

Its proof used the upper barrier $B_2=\bar h+P\ell+(D+\eta)t$. Here $\bar h$ is $h_0$ averaged over half-width $\ell=\sqrt\varepsilon$, which changes it by at most $P\ell$, and $\eta$ is proportional to $P\sqrt\varepsilon$.

Already proved is the floor bound $h\ge(D-S)t$. Still to be proved is theorem part (d): The lip of an initially vertical wall stands at $H+(D-Sy_{\max})t$ for all $t<t_w=H/(Sy_{\max})$. It is therefore at rest during this time when $r=y_{\max}$.

### Proof of (d)

Put the lip at $x=0$, the line at $x<0$ and the gap at $x>0$. Let the wall fall linearly from $H$ to zero over a small width $a$, with steepness $P=H/a$. The lower bound in (9) gives $h(0,t)\ge H+v_{\min}t$ at once.

For the upper bound, take any steepness $p\le P$ and launch from the lip the plane

$$B_1=H-px+v(p)t .\tag{10}$$

It has no curvature and obeys the height equation exactly. At the start it lies above the surface for all $x\le a$. Over the line region $-px\ge0$, while no height exceeds $H$; on the wall $H-px\ge H-Px$. Further into the gap the plane may fall below the floor, so it cannot serve as a barrier alone.

Use the smaller of $B_1$ and $B_2$ for $x\le a$, and $B_2$ for $x>a$. This is a valid barrier if $B_2$ is already the smaller one near $x=a$, because the change of definition then causes no jump. At $x=a$ the floor height is zero, so $B_2\le2P\ell+(D+\eta)t$. It is enough that

$$2P\ell+(D+\eta)t<H-pa+v(p)t .$$

Now let $\varepsilon\to0$, which removes $\ell$ and $\eta$, and then $a\to0$. The condition becomes $[D-v(p)]t<H$, or $Sy(p)\,t<H$. Since $y(p)\le y_{\max}$, it holds for every $p$ as long as $t<t_w=H/(Sy_{\max})$. Comparison then gives, over the line,

$$h(x,t)\le H+p|x|+v(p)t,\qquad x\le0,\quad t<t_w .\tag{11}$$

At $x=0$ choose $p=p_m$, for which $v=v_{\min}$. The upper bound becomes $H+v_{\min}t$ and meets the lower one. $\square$

The corner is thus not free to keep a slowly sputtered tilt. Among all planes that can be launched from it, the lowest one limits the surface, and this plane has the tilt of greatest yield. The time $t_w$ also has a direct meaning. Film at the foot of a vertical wall can climb at most at $D$, while the lip moves at $D-Sy_{\max}$. Their separation $H$ can therefore close no faster than $Sy_{\max}$, and until it closes the lip remains the top of an exposed wall.

### The shape of the facet

The bound (11) holds for every $p$, so the surface over the line lies at or below the lower envelope of the planes:

$$K(x,t)=H+\min_{0\le p\le p_m}\left[p|x|+t\,v(p)\right].\tag{12}$$

A surface that attains this envelope can be constructed. Where the minimum lies at an interior $p$, the derivative of the bracket vanishes. Since $v'(p)=-Sy'(p)$,

$$|x|=S\,y'(p)\,t .\tag{13}$$

Each steepness sits at a distance that grows in proportion to time. At the lip $y'(p_m)=0$, hence $x=0$. Farther away the facet is less steep, provided $y'$ falls steadily with $p$ over the range of steepness found on the facet.

The flat top is at $H+(D-S)t$. It must meet the facet at equal height, at some steepness $p_f$ with $y_f=y(p_f)$:

$$(D-S)t=p_f|x|+(D-Sy_f)t\quad\Longrightarrow\quad p_f|x|=S(y_f-1)t .$$

Inserting (13) gives $y'(p_f)=(y_f-1)/p_f$. This is the condition for $(y-1)/p$ to be stationary, because the derivative of that quotient is $[y'-(y-1)/p]/p$. The relevant point is its maximum, and the upper edge of the facet retreats over the line at

$$c=S\,\frac{y_f-1}{p_f}.\tag{14}$$

The kink at this edge persists under rounding. In a frame that moves with it, with $s=x+ct$, write $h=(D-S)t+\phi(s)$ up to a constant, and $p=-\phi'(s)$. The rounded equation becomes $D-S-cp=v(p)-\varepsilon p_s$, or

$$\varepsilon p_s=v(p)-(D-S)+cp
=S\left[\frac{y_f-1}{p_f}\,p-(y-1)\right].$$

For $0<p<p_f$ the bracket is positive, because $(y-1)/p$ is below its maximum. The steepness therefore passes smoothly from zero on the flat to $p_f$ on the facet, with most of the change across a width proportional to $\varepsilon$. The bracket has a double zero at $p_f$, so the approach is slow: coming within $\delta$ of $p_f$ takes a distance of order $\varepsilon/\delta$, and the last stretch, where the kink joins the curved facet, shrinks more slowly than $\varepsilon$. The upper bound (12) is proved; that the surface attains it over the whole facet rests on this construction and on the numerical evolution reported below.

In this model a corner facet is thus slightly curved. When the lip has stopped, less steep parts still rise and the upper edge still retreats. The phrase "the facet stops" applies to a plane of one tilt, and at the corner to the lip.

### The foot of the wall

The same barrier argument, turned upside down and applied to planes launched from the foot, gives inside the gap $h\ge\max_p[t\,v(p)-px]$ for $t<t_w$. Very steep slopes have $y$ near zero and rise almost at $D$, so a narrow fillet of film climbs the wall. By (9) its top cannot outrun $D$; letting $x\to0^+$ and $p\to\infty$ shows that it attains this rate. The top of the fillet meets the lip at $t_w$, which is where the barrier argument for (d) ends. The lip need not change its speed then: slopes steeper than $p_m$ have $y'<0$ and travel away from the lip into the gap.

### The worked gap

The gap has width 200 nm and depth $H=400$ nm between lines 500 nm wide. The yield parameters are $f=3.0$ and $\Sigma=1.2$, and $S=100$ nm/min is held fixed throughout.

The greatest yield occurs at $u_m=3.0/1.2=2.5$, or $\theta_m=66.42^\circ$, and

$$y_{\max}=2.5^3e^{-1.8}=2.583 .$$

The marginal gross rate is $Sy_{\max}=258.3$ nm/min, equivalent to a net-to-sputter ratio of $2.583-1=1.583$. At this rate the lip velocity is $258.3-258.3=0$, while the floor rises at $258.3-100=158.3$ nm/min. It reaches the line top after $400/158.3=2.53$ min. The exposed wall lasts for $t_w=400/258.3=1.55$ min.

At $D=200$ nm/min the ratio is 2.0, and equation (4) gives stopping tilts of $51.45^\circ$ and $74.23^\circ$. The lip lies between them and falls at $200-258.3=-58.3$ nm/min. By $t_w$ it has lost 90.3 nm, cut from the line itself. The fall does not end there: in the numerical evolution it continues to about 2.49 min, and the deepest cut is about 145 nm, at the lip. The line is cut below its original top up to about 100 nm back from the wall. The floor still rises at 100 nm/min and needs 4.00 min. At $D=300$ nm/min no tilt stops: the lip rises at 41.7 nm/min, the floor at 200 nm/min, and filling takes 2.00 min.

Numerical maximization of $(y-1)/p$ gives $57.03^\circ$ for the upper end of the facet, where $y_f=2.271$. The facet therefore spans tilts from $57.03^\circ$ to $66.42^\circ$, and (14) gives a retreat speed of 82.4 nm/min. At $D/S=2.0$ all these tilts lie between the two stopping tilts, so at fixed $x$ the height falls everywhere on the facet. At the marginal rate the height at a fixed $x$ just inside the upper edge still rises, at $258.3-227.1=31.2$ nm/min. The edge itself retreats along the rising flat top and so gains height at $D-S=158.3$ nm/min. This lasts until the two facets of a line meet, at $250/82.4=3.03$ min for any $D$, which is after the fill at the marginal rate and before it at $D=200$ nm/min.

The height equation was also evolved for the complete gap at the marginal rate. The Godunov finite-difference method was used, which takes at each point the least or greatest $v$ between the two neighbouring slopes, according to whether the surface bends down or up there. The grid step was 0.25 nm. After 1.39 min the lip stood at 400.0 nm and the middle of the floor at 220.6 nm. The facet departed from the envelope (12) by at most 0.8 nm. The fillet, measured 20 nm above the floor, was 13.2 nm wide, against 13.0 nm from the envelope of planes.

At 2.53 min the middle of the floor had reached 400.0 nm, but the lip position stood at about 404.7 nm, a value that falls to about 404.5 nm when the grid step is four times smaller. After $t_w$ the proved upper bound on the lip no longer applies, while the lower bound, 400 nm, still does. Numerically the lip stays at 400.0 nm well beyond $t_w$, up to about 2.49 min (2.50 min on finer grids), and starts to rise only when the floor is within a few nanometres of it. The rest is thus proved for the first 1.55 min and lasts, in the evolution, for nearly the whole fill.

### What the model leaves out

**Isotropic arrivals.** Suppose a fraction $g$ of the deposition, measured on open horizontal film, arrives equally from all directions above the horizon. To find what a tilted facet receives, project the visible part of a unit hemisphere onto the facet plane. The projection is half a unit disc plus half an ellipse with semi-axes 1 and $\cos\theta$. Dividing its area by $\pi$ gives the fraction $(1+\cos\theta)/2$. The balance of an unshadowed facet is then

$$D\left[(1-g)\cos\theta+g\,\frac{1+\cos\theta}{2}\right]=Sy\cos\theta,$$

and division by $S\cos\theta$ gives

$$y(\theta)=\frac DS\left[1-g+\frac g2\left(1+\frac1{\cos\theta}\right)\right].\tag{15}$$

For $g=10\%$ the smallest gross rate at which no such facet recedes drops from 258.3 to 240.8 nm/min, with the last stopping tilt at $65.45^\circ$. The floor now suffers shadowing. From its centre the visible sky projects to an ellipse with semi-axes 1 and $\sin\alpha$, where $\tan\alpha=100/400$, so it receives a fraction $\sin\alpha=0.2425$ of the isotropic part. With $D$ kept at 258.3 nm/min its initial rate is $258.3(0.9+0.1\times0.2425)-100=138.7$ nm/min.

A vertical wall near the lip sees half the sky and grows sideways at $gD/2=12.9$ nm/min. Two such walls would close the entrance in $200/(2\times12.9)\approx7.7$ min at constant rate, about three times the ideal fill time, or 2.7 times the $400/138.7=2.88$ min given by the initial shadowed floor rate. The constant rate holds only at the start: on the ideal profile the film rising on the opposite line shades the wall, and 10 nm below the lip the isotropic rate falls to about 5 nm/min by 1.4 min. The comparison also counts the isotropic part alone and is no margin against closure. Sputtered atoms, emitted with a cosine distribution from the same profile and sticking where they land, reach that point at about 18 nm/min at 0.3 min and 46 nm/min at 1.4 min. With these, a larger isotropic part or a deeper gap, a void becomes possible.

**Ion angles and collisions.** For ions of energy $E=300$ eV with a transverse temperature $T_i$ of 0.5 eV, the mean square angle along each horizontal axis is $T_i/(2E)$, which gives $1.65^\circ$ rms. The yield per horizontal area was averaged over this Gaussian spread by Gauss–Hermite quadrature, counting the change in both arrival rate and incidence angle. This lowers $y_{\max}$ from 2.583 to 2.562. Over the depth of 400 nm the same spread displaces a trajectory by about 12 nm, close to the width of the fillet, so the fillet shape found above belongs to exactly vertical arrival. At 5 mTorr and 400 K, a collision cross section of $5\times10^{-19}$ m² gives a mean free path of 16.6 mm, so $1-e^{-0.5/16.6}=3.0\%$ of ions collide in a sheath of 0.5 mm. This thickness is chosen. The Child law at 300 V, with the ion current needed for $S=100$ nm/min at an assumed yield of 0.05 to 0.3 SiO₂ units per ion, gives 0.6 to 1.5 mm and 4 to 9%.

**Redeposition.** This is the largest of the neglected effects estimated here. If sputtered atoms leave with a cosine distribution, a facet sends the fraction $(1-\cos\theta)/2$ below the horizon, into the gap or onto the opposite facet. Integrating $Sy(1-\cos\theta)/2$ over the two growing facets, with their shape (13) continued to 2.53 min, gives a volume equal to 0.44 of the original gap. This is only part of the total. Atoms sent above the horizon can strike the opposite facet, and the floor centre at first sees only the fraction 0.2425 of the sky, so about 76% of what is sputtered there hits the walls. Counting every intercepted atom on the evolving profile gives about 0.67 of the gap volume from the facets and 0.39 from floor and fillet. Material that lands on the floor speeds filling; material that lands near the opposite lip opposes the sputtering there and can build an overhang.

**The real case.** The example stands in the regime of high-density-plasma dielectric gap fill, with argon ions of a few hundred electronvolts, a pressure of a few millitorr and rates of some hundred nanometres per minute. These are rough typical values, and $f$, $\Sigma$ and $g$ are chosen, not measured for a particular film. Ions reflected from steep walls, which in a real gap land further down and sputter there, are not followed. Of the assumptions examined here, that of no redeposition fails most strongly: the estimated redeposited volume is about equal to that of the gap. As a design rule, $D/S=y_{\max}$ marks the onset of cutting into the line only for walls steeper than $\theta_m$, nearly vertical fluxes, equal yields of film and line, and weak redeposition. For a wall of tilt $\theta_w<\theta_m$ the onset is $y(\theta_w)$, for instance 2.17 at $55^\circ$. Outside those conditions it is a first estimate, to be corrected with the measured angular yield and a calculation of where the sputtered film lands.
